**Appendix: Self-energy of an adsorbate orbital that overlaps the substrate**

Conventions. The substrate has orthonormal eigenstates |k⟩ with energies ε_k. The adsorbate has one normalised orbital |a⟩ with ε_a = ⟨a|H|a⟩, V_ak = ⟨a|H|k⟩ and S_ak = ⟨a|k⟩. The orbitals are linearly independent, so s = Σ_k |S_ak|² is less than 1. Sums over k stand for integrals when the levels form a band. All quantities refer to one spin direction unless both are named. G(z) is the inverse of the matrix zS − H, and densities are taken at z = ε + i0.

**Problem 1. The self-energy**

Find G_aa and G_ka. Show that the self-energy does not depend on where the zero of energy is put, apart from the shift of its argument.

Solution. Column a of the equation (zS − H)G = 1 reads

(z − ε_k) G_ka + (zS_ka − V_ka) G_aa = 0,
(z − ε_a) G_aa + Σ_k (zS_ak − V_ak) G_ka = 1.

The first line gives

G_ka = (V_ka − zS_ka) G_aa / (z − ε_k).

Put into the second line, this yields

G_aa(z) = 1/[z − ε_a − Σ(z)],
Σ(z) = Σ_k (V_ak − zS_ak)(V_ka − zS_ka)/(z − ε_k).

At real energy the two brackets are complex conjugates, and the self-energy becomes

Σ(ε) = Σ_k |V_ak − εS_ak|²/(ε − ε_k + i0).

At complex z the product of brackets must be kept, because a squared modulus is not analytic in z.

A shift of the energy zero by c changes H to H + cS. Then V_ak becomes V_ak + cS_ak, while ε and ε_k become ε + c and ε_k + c. The combination V_ak − εS_ak and the denominator are unchanged.

**Problem 2. Growth at high energy and the sum rule**

Find the behaviour of Σ(z) at large |z| and the integral of −Im G_aa/π over all energies.

Solution. Let W_k = V_ak − ε_k S_ak. Then V_ak − zS_ak = W_k − (z − ε_k)S_ak, and multiplying out gives

Σ(z) = s z − Σ_k [2 Re(V_ak S_ka) − ε_k |S_ak|²] + Σ_k |W_k|²/(z − ε_k).

For a substrate spectrum of finite width the last sum vanishes at large |z|, so Σ(z) grows as s z. With this form,

G_aa(z) = [1/(1 − s)] · 1/[z − ε′ − Σ_k |W′_k|²/(z − ε_k)],

ε′ = [ε_a − 2 Re Σ_k V_ak S_ka + Σ_k ε_k |S_ak|²]/(1 − s),
W′_k = W_k/√(1 − s).

These are the energy and the couplings of the orbital orthogonalised to the substrate,

|a′⟩ = (|a⟩ − Σ_k |k⟩ S_ka)/√(1 − s).

The second factor of G_aa is therefore the Green function of a normalised orbital in an orthonormal basis. Its spectral density is non-negative and integrates to 1. Hence

∫ (−Im G_aa/π) dε = 1/(1 − s).

**Problem 3. Charges that add up**

Let P_ij be the sum of c_i c_j* over occupied eigenvectors c. Which adsorbate populations add up, together with the substrate populations, to the electron number?

Solution. An eigenvector is normalised by c†Sc = 1, so the electron number is N = Tr(PS). The diagonal elements of P alone leave out the overlap terms 2 Re Σ_k P_ak S_ka. Two partitions include them:

Mulliken: n_M = Re (PS)_aa = P_aa + Re Σ_k P_ak S_ka,
Löwdin: n_L = (S^½ P S^½)_aa.

Summed over all orbitals, each gives Tr(PS) = N. When all levels are filled, P = S⁻¹. Both populations then equal 1, whereas P_aa equals 1/(1 − s).

**Problem 4. An atop site on a tight-binding fcc(100) surface**

The model substrate has one orbital per atom, orthonormal, with on-site energy zero and hopping of magnitude t between nearest neighbours. The adsorbate sits atop surface atom 0 and couples to its orbital alone, with V = ⟨a|H|0⟩ and real overlap σ = ⟨a|0⟩. Reduce the self-energy to a closed form.

Solution. Here V_ak = V⟨0|k⟩ and S_ak = σ⟨0|k⟩, so s = σ² and

Σ(z) = (V − zσ)² g(z), g(z) = Σ_k |⟨0|k⟩|²/(z − ε_k).

An atom in the (100) surface of an fcc crystal has 4 nearest neighbours in its plane and 4 in the plane below. The second moment of its local density of states is therefore 8t². The model replaces this density by a semi-ellipse centred at zero with the same second moment. A semi-ellipse of half-width D has second moment D²/4, so

D = 4√2 t, g(z) = 2[z − √(z² − D²)]/D²,

with the root that behaves as z at large |z|.

**Problem 5. Spectral densities and split-off states**

For the model of Problem 4, find the densities ρ_ij = −Im G_ij/π for i, j = a, 0, the condition for the absence of states outside the band, and the difference between the two populations.

Solution. Measure energies in units of D: x = ε/D, e = ε_a/D, v = V/D and b(x) = v − σx. Elimination of all substrate orbitals except 0 leaves a 2 × 2 matrix with diagonal elements x − e and 1/g and off-diagonal element −b. Inside the band 1/g = [x + i√(1 − x²)]/2. The determinant is (x − e)/g − b², and its squared modulus is

Q(x) = (x − e)²/4 − x(x − e)b² + b⁴.

Inversion gives

ρ_aa = √(1 − x²) b²/(2πQ),
ρ_a0 = √(1 − x²) b(x − e)/(2πQ),
ρ_00 = √(1 − x²) (x − e)²/(2πQ).

Outside the band, Problem 2 shows that 1/G_aa has the positive slope 1 − s + Σ_k |W_k|²/(ε − ε_k)². It tends to −∞ far below the band and to +∞ far above. It has no zero there if it is negative at x = −1 and positive at x = 1, which means

b(−1)² < (1 + e)/2 and b(1)² < (1 − e)/2.

For the populations, the overlap matrix of a and 0 has unit diagonal and off-diagonal element σ. Its square root has diagonal p = [√(1 + σ) + √(1 − σ)]/2 and off-diagonal q = [√(1 + σ) − √(1 − σ)]/2. With 2pq = σ and p² + q² = 1,

n_M = P_aa + σP_a0,
n_L = n_M + ½[1 − √(1 − σ²)](P_00 − P_aa).

**Problem 6. H on a tight-binding Ni(100) surface**

Apply the model to H atop a Ni atom at zero temperature, with equal occupation of both spins imposed. Find the self-consistent level and charge.

Solution. The assumed parameters are t = 1 eV, a Fermi level μ = 1 eV above the substrate on-site energy, a bare coupling V₀ = −3 eV and an overlap σ = 0.2. The half-width is D = 5.66 eV.

The work function places the vacuum level at μ + Φ. The model takes Φ = 5.02 eV, the compiled value for polycrystalline Ni (Richard Tran 2019). The bare H level is taken as the 1s level of the free atom, half a hartree (E_h) below vacuum, without any shift by the surface:

ε₀ = μ + Φ − E_h/2 = −7.59 eV.

The repulsion U of two electrons in an unchanged 1s orbital is, with r in bohr,

U = E_h ∫₀^∞ 4r² e^(−2r) [1/r − (1 + 1/r) e^(−2r)] dr = (5/8) E_h = 17.0 eV.

In mean field the repulsion energy is U n↑n↓, with Mulliken populations n = P_aa + ½σ(P_a0 + P_0a). Its derivative with respect to the density matrix of one spin changes two elements of H:

ε_a = ε₀ + Un, V = V₀ + ½σUn.

The coupling shifts along with the level because the Mulliken population contains the overlap term.

Let F(n) be the integral of ρ_aa + σρ_a0 from x = −1 to μ/D, computed with these elements. The loop replaces n by ¾n + ¼F(n), and a value that it leaves unchanged satisfies n = F(n). From n = 1/2 the first steps give 0.4889, 0.4902 and 0.4901, and the eighth gives 0.4901. There n and F(n) agree to within one part in 10⁴.

At this point ε_a lies at −0.25 eV relative to the Fermi level, and V = −2.17 eV. Both inequalities of Problem 5 hold, so the band contains the whole spectrum and the integrals over it are complete. The populations per spin are:

| Quantity | Occupied part | All levels filled |
|---|---|---|
| P_aa | 0.4277 | 1.042 |
| Mulliken n_M | 0.4901 | 1 |
| Löwdin n_L | 0.4908 | 1 |

With both spins and the proton counted, the Mulliken charge of the model adatom is (1 − 2n_M)e = 0.020 e, where e here denotes the elementary charge.

If P_aa were fed into the next pass in place of n_M, the level ε_a would be set lower by U(n_M − P_aa) = 1.1 eV. The self-energy fixes G_aa, but the loop also needs the overlap population σP_a0 to obtain a charge that adds up to the electron number.